\section*{Magnet and slit parameters from a boron mass scan}

\subsection*{Data}

A high-current implanter sends a boron beam through a uniform-field sector magnet with normal entry and exit. The ions are $^{10}$B$^+$ and $^{11}$B$^+$, all accelerated through the same voltage $V$. The opening $s_2$ of the image slit is set, the field $B$ is scanned, and the two fields $B_-<B_+$ at which the $^{11}$B$^+$ current behind the slit falls to zero are read.

The readings below are made for this exercise and rounded as data are.

\begin{center}
\begin{tabular}{cccc}
$s_2$ (mm) & $B_-$ (mT) & $B_+$ (mT) & $w$ (\%), Eq.~(\ref{eq:w})\\ \hline
5 & 205.46 & 208.25 & 1.349\\
10 & 204.72 & 209.01 & 2.074\\
15 & 204.06 & 209.75 & 2.750\\
20 & 203.35 & 210.46 & 3.436\\
25 & 202.64 & 211.24 & 4.156
\end{tabular}
\end{center}

Further data:
\begin{itemize}
\item $V=30$ kV, standard error $\sigma_V=0.05$ kV.
\item Each edge field has an independent standard error $\sigma_B=0.02$ mT, rounding included. Slit settings are taken as free of error.
\item Ion masses $M_{11}=11.0088$ amu, $M_{10}=10.0124$ amu.
\end{itemize}

Wanted: the bending radius $\rho$, the modulus $G$ of the image magnification, the object slit width $s_1$, and the widest $s_2$ that fully separates the isotopes.

\subsection*{Model}

Premises: hard-edged field; no space charge; one energy and one charge $q$; object slit filled over its full width; image slit at the first-order image of the object slit, both centred on the reference orbit. Optics is kept to first order in ray offset, ray slope and $\delta$, where
\begin{equation}
\delta=\frac{p}{qB\rho}-1 .
\end{equation}
The offset $x$ is positive outwards, and primes denote derivatives along the orbit. In the field
\begin{equation}
x''+\frac{x}{\rho^2}=\frac{\delta}{\rho}.
\end{equation}
For sector angle $0<\phi<\pi$ and entry values $x_0,x_0'$, the exit values are
\begin{equation}
\begin{aligned}
x&=x_0\cos\phi+\rho x_0'\sin\phi+\rho(1-\cos\phi)\,\delta,\\
x'&=-\frac{x_0}{\rho}\sin\phi+x_0'\cos\phi+\delta\sin\phi .
\end{aligned}
\end{equation}
Add drifts $l_1\ge0$ before and $l_2\ge0$ after the magnet. At the image slit the coefficients of object offset, object slope and $\delta$ are
\begin{equation}
\begin{aligned}
m&=\cos\phi-\frac{l_2}{\rho}\sin\phi,\\
k&=l_1m+\rho\sin\phi+l_2\cos\phi,\\
D&=\rho(1-\cos\phi)+l_2\sin\phi=\rho(1-m).
\end{aligned}
\end{equation}

Imaging means $k=0$. The transfer matrix has determinant 1, so $m\neq0$. If $m$ were positive, $\cos\phi$ would be positive too, and every term of $k$ would be non-negative with $\rho\sin\phi>0$, against $k=0$. Hence $m=-G$ with $G>0$, and
\begin{equation}
D=\rho(1+G). \label{eq:D}
\end{equation}
The quantities $\phi,l_1,l_2$ enter through $G$ alone.

Check: for $\phi=\pi$ and $l_1=l_2=0$ the orbit is a semicircle, $G=1$, and the landing point moves by the change of diameter, $2\rho\delta=D\delta$.

\subsection*{Pass band and resolving power}

The image of the object slit has width $Gs_1$ and is centred at $D\delta$. Some of it falls into the image slit when
\begin{equation}
|D\delta|<\tfrac12(Gs_1+s_2),\quad\text{i.e.}\quad |\delta|<h,\qquad
h=\frac{Gs_1+s_2}{2\rho(1+G)}. \label{eq:h}
\end{equation}
Let $B_M=p/(q\rho)$ be the field that centres mass $M$. Then $\delta=B_M/B-1$, and the band edges are
\begin{equation}
B_-=\frac{B_M}{1+h},\qquad B_+=\frac{B_M}{1-h}. \label{eq:edges}
\end{equation}

\textit{Full separation} is defined here as: no field setting passes both masses. For masses $M_h>M_l$ put $r=\sqrt{M_h/M_l}$. At equal energy and charge, $p\propto\sqrt M$, so the centre fields have ratio $r$. The upper edge of the lighter mass must not exceed the lower edge of the heavier one:
\begin{equation}
r\ge\frac{1+h}{1-h}\quad\Longleftrightarrow\quad 2h\le\frac{2(r-1)}{r+1}. \label{eq:sep}
\end{equation}
With $\Delta M=M_h-M_l$ and mean mass $M=(M_h+M_l)/2$,
\begin{equation}
\frac{\Delta M}{2M}=\frac{r^2-1}{r^2+1}
=\frac{2(r-1)}{r+1}\left[1-\frac{(r-1)^2}{2(r^2+1)}\right].
\end{equation}
To first order in $\Delta M/M$ condition (\ref{eq:sep}) is therefore $2h\le\Delta M/(2M)$, or
\begin{equation}
\boxed{\;\frac{M}{\Delta M}\le\mathcal R=\frac{\rho(1+G)}{2(Gs_1+s_2)}\;} \label{eq:R}
\end{equation}
At $G=1$ this is $\mathcal R=\rho/(s_1+s_2)$. The bracket is less than 1, so for a finite mass step (\ref{eq:R}) is sufficient for (\ref{eq:sep}).

\subsection*{Inversion}

\textbf{Step 1: relative band width.} From (\ref{eq:edges}),
\begin{equation}
w\equiv\frac{2(B_+-B_-)}{B_++B_-}=2h=a+b\,s_2, \label{eq:w}
\end{equation}
\begin{equation}
a=\frac{Gs_1}{\rho(1+G)},\qquad b=\frac1{\rho(1+G)} .
\end{equation}
The band width is a straight line in $s_2$. Its two coefficients cannot fix three unknowns; the centre field supplies the third relation.

\textbf{Step 2: radius.} Equation (\ref{eq:edges}) gives $1/B_-+1/B_+=2/B_{11}$. Averaging over the $n=5$ settings,
\begin{equation}
\frac1{B_{11}}=\frac1{2n}\sum_i\left(\frac1{B_{-,i}}+\frac1{B_{+,i}}\right),\qquad
\rho=\frac1{B_{11}}\sqrt{\frac{2M_{11}V}{q}} .
\end{equation}
Result: $B_{11}=206.85$ mT and $\rho=0.4000$ m.

\textbf{Step 3: line.} With means $\bar s,\bar w$ and $S=\sum_i(s_{2,i}-\bar s)^2$, equal-weight least squares gives
\begin{equation}
b=\frac1S\sum_i(s_{2,i}-\bar s)\,w_i,\qquad a=\bar w-b\bar s .
\end{equation}
Result: $a=0.660$ \% and $b=1.395$ m$^{-1}$.

\textbf{Step 4: optics.} Solving for the parameters,
\begin{equation}
G=\frac1{b\rho}-1,\qquad s_1=\frac{a}{bG}=\frac{a\rho}{1-b\rho}. \label{eq:inv}
\end{equation}
Result: $G=0.792$ and $s_1=5.97$ mm.

\subsection*{Errors}

\textbf{Band width.} Here $h$ is at most 0.021 in the data, and errors are taken to lowest order in $h$. Then $w$ depends on the difference of the edge fields and $B_{11}$ on their sum. With equal independent edge errors the two are uncorrelated, and
\begin{equation}
\sigma_w=\frac{\sqrt2\,\sigma_B}{B_{11}},\qquad
\left(\frac{\sigma_\rho}{\rho}\right)^2=\left(\frac{\sigma_V}{2V}\right)^2+\frac1{2n}\left(\frac{\sigma_B}{B_{11}}\right)^2 .
\end{equation}
The common $\sigma_w$ justifies equal weights.

\textbf{Line.} The coefficients are linear in the $w_i$, so
\begin{equation}
\sigma_b^2=\frac{\sigma_w^2}{S},\qquad
\sigma_a^2=\sigma_w^2\left(\frac1n+\frac{\bar s^2}{S}\right),\qquad
\mathrm{cov}(a,b)=-\frac{\bar s\,\sigma_w^2}{S}.
\end{equation}
Values: $\sigma_a=0.014$ \%, $\sigma_b=0.009$ m$^{-1}$.

\textbf{Optics.} Differentiating (\ref{eq:inv}) and using $b\rho/(1-b\rho)=1/G$,
\begin{equation}
\begin{aligned}
dG&=-(1+G)\left(\frac{db}{b}+\frac{d\rho}{\rho}\right),\\
\frac{ds_1}{s_1}&=\frac{da}{a}+\frac1G\frac{db}{b}+\frac{1+G}{G}\frac{d\rho}{\rho}.
\end{aligned}
\label{eq:diff}
\end{equation}
Hence
\begin{equation}
\sigma_G^2=(1+G)^2\left[\frac{\sigma_b^2}{b^2}+\frac{\sigma_\rho^2}{\rho^2}\right],
\end{equation}
\begin{equation}
\frac{\sigma_{s_1}^2}{s_1^2}=\frac{\sigma_a^2}{a^2}+\frac{\sigma_b^2}{G^2b^2}
+\frac{2\,\mathrm{cov}(a,b)}{Gab}+\frac{(1+G)^2}{G^2}\frac{\sigma_\rho^2}{\rho^2}.
\end{equation}
The covariance is negative and lowers the error of $s_1$; leaving it out would give 0.14 mm in place of the value below.

\begin{center}
\begin{tabular}{lcc}
parameter & value & standard error\\ \hline
$\rho$ (m) & 0.4000 & 0.0003\\
$G$ & 0.792 & 0.011\\
$s_1$ (mm) & 5.97 & 0.09
\end{tabular}
\end{center}

\textbf{Fit test.} The sum of squared residuals over $\sigma_w^2$ is $\chi^2=3.69$ with $n-2=3$ degrees of freedom. For Gaussian errors the probability of a value at least as large is
\begin{equation}
P=\mathrm{erfc}\sqrt{y}+2\sqrt{\frac y\pi}\,e^{-y},\qquad y=\frac{\chi^2}2,
\end{equation}
here $P=0.30$. The straight line is not rejected at the 5 \% level.

\subsection*{Separating the isotopes}

In terms of the line, (\ref{eq:R}) reads $\mathcal R=1/[2(a+bs_2)]$. The pair needs
\begin{equation}
\frac{M}{\Delta M}=\frac{M_{11}+M_{10}}{2(M_{11}-M_{10})}=10.55.
\end{equation}
With $\mu=(M_{11}-M_{10})/(M_{11}+M_{10})$ the widest slit allowed by (\ref{eq:R}) is
\begin{equation}
s_2^{\max}=\rho(1+G)\mu-Gs_1=\frac{\mu-a}{b},
\end{equation}
and $ds_2^{\max}=-(da+s_2^{\max}\,db)/b$ gives
\begin{equation}
\sigma(s_2^{\max})=\frac{\sigma_w}{b}\sqrt{\frac1n+\frac{(s_2^{\max}-\bar s)^2}{S}} .
\end{equation}
Result: $s_2^{\max}=29.24\pm0.10$ mm. This lies beyond the largest setting in the table, so it rests on the linear law (\ref{eq:w}).

At $s_2=25$ mm the line gives $\mathcal R=12.05\pm0.03$, above the need. As a cross-check, the upper edge of the $^{10}$B$^+$ band is then predicted at 201.45 mT, below the $^{11}$B$^+$ lower edge read at 202.64 mT.

\subsection*{Systematic errors}

\begin{itemize}
\item \textbf{Field scale.} If every field reading is too large by a factor $1+\epsilon$, with $\epsilon$ small, $w$ is unchanged and the inferred $\rho$ is too small by the fraction $\epsilon$. By (\ref{eq:diff}) $G$ is then too large by $(1+G)\epsilon$, and $s_1$ too small by the fraction $(1+G)\epsilon/G$. $\mathcal R$ and $s_2^{\max}$ do not change, since they depend on $a$ and $b$ alone.
\item \textbf{Slit zero.} If the true opening is the reading plus $c$, the intercept against the reading is $a+bc$. The inferred $s_1$ is too large by $c/G$, while $\rho$ and $G$ are unchanged. The limit, expressed as a slit reading, is still the correct one: the reading $s_2^{\max}-c$ corresponds to the true opening $s_2^{\max}$.
\end{itemize}

The scan thus fixes the separation limit without the voltage or the absolute field; these two are needed to split the line coefficients into $\rho$, $G$ and $s_1$.